# Why Copper Hydroxide Can Precipitate First Without an Equilibrium Field: a program that tests the result

```python
"""
Result under test: bulk Cu(OH)2 has no equilibrium field beside CuO because
dehydration releases free energy delta and exchanges no proton or electron.
The solubility lines are parallel. Hydroxide may nevertheless nucleate first
if its interfacial free energy is sufficiently low.
Symbols: E = potential against the standard hydrogen electrode; a = activity;
gamma = interfacial free energy; v = volume per Cu; W = nucleation barrier;
dmu = free energy released per Cu on precipitation; N = number of Cu atoms.
Energies are in eV, lengths in nm. Thermochemical inputs are rough values;
interfacial free energies are chosen model parameters.
"""
import numpy as np
from scipy.constants import k, e, N_A
from scipy.optimize import brentq, minimize_scalar

temperature = 298.15
kT = k * temperature / e
decade = kT * np.log(10)
delta_input = 0.06
g_ion = 0.68
g_oxide = g_ion + 0.45

# Composition: Cu, O, H, charge; then standard free energy and solute flag.
# Free energies are relative to Cu, H2O, H+ and e- in standard states.
species = {
    "Cu": ((1, 0, 0, 0), 0.0, False),
    "Cu2O": ((2, 1, 0, 0), 0.94, False),
    "CuO": ((1, 1, 0, 0), g_oxide, False),
    "Cu(OH)2": ((1, 2, 2, 0), g_oxide + delta_input, False),
    "Cu2+": ((1, 0, 0, 2), g_ion, True),
    "CuOH+": ((1, 1, 1, 1), g_ion + 0.47, True),
    "Cu(OH)2(aq)": ((1, 2, 2, 0), g_ion + 0.96, True),
    "Cu(OH)3-": ((1, 3, 3, -1), g_ion + 1.6, True),
    "Cu(OH)4--": ((1, 4, 4, -2), g_ion + 2.4, True),
    "Cu2(OH)2++": ((2, 2, 2, 2), 2 * g_ion + 0.62, True),
}
reservoirs = np.array([[1, 0, 0, 0], [0, 1, 0, 0],
                       [0, 2, 1, 0], [0, 0, 1, -1]], dtype=float)
balance = {name: np.linalg.solve(reservoirs, np.array(data[0], dtype=float))
           for name, data in species.items()}


def phi(name, pH, E, activity=1.0, water=1.0):
    """Free energy per Cu after subtracting the reservoir contributions."""
    composition, standard, solute = species[name]
    n = balance[name]
    value = standard - n[1] * kT * np.log(water) + n[2] * decade * pH + n[3] * E
    if solute:
        value = value + kT * np.log(activity)
    return value / composition[0]


# The solid-solid difference is constant; an oxidation reaction is a control.
rng = np.random.default_rng(4)
pH_samples = rng.uniform(0, 16, 100)
E_samples = rng.uniform(-1, 1.5, 100)
solid_gap = (phi("Cu(OH)2", pH_samples, E_samples)
             - phi("CuO", pH_samples, E_samples))
redox_gap = (phi("CuO", pH_samples, E_samples)
             - phi("Cu2O", pH_samples, E_samples))
delta = float(np.mean(solid_gap))
assert np.ptp(solid_gap) < 1e-12 and delta > 0
assert np.ptp(redox_gap) > 0.5
dehydration = balance["CuO"] + np.array([0, 1, 0, 0]) - balance["Cu(OH)2"]
assert np.allclose(dehydration, 0, atol=1e-12)

# Minimize over the full potential-pH plane, with and without oxide.
free_activity = 1e-3
map_names = [name for name in species if name != "Cu2(OH)2++"]
pH_grid, E_grid = np.meshgrid(np.linspace(0, 16, 321),
                              np.linspace(-0.6, 1.2, 361))


def winners(names, water=1.0):
    values = np.array([phi(name, pH_grid, E_grid, free_activity, water)
                       for name in names])
    return np.array(names)[np.argmin(values, axis=0)]


full_map = winners(map_names)
metastable_map = winners([name for name in map_names if name != "CuO"])
oxide_field = full_map == "CuO"
hydroxide_field = metastable_map == "Cu(OH)2"
assert oxide_field.any() and not np.any(full_map == "Cu(OH)2")
assert hydroxide_field.any() and np.all(oxide_field[hydroxide_field])
assert hydroxide_field.sum() < oxide_field.sum()

water_reversal = brentq(lambda aw: phi("Cu(OH)2", 7, 0.4, water=aw)
                        - phi("CuO", 7, 0.4, water=aw), 0.1, 100)
assert np.isclose(water_reversal, np.exp(delta / kT), rtol=1e-9)
assert not np.any(winners(map_names, 0.95 * water_reversal) == "Cu(OH)2")
assert np.any(winners(map_names, 1.05 * water_reversal) == "Cu(OH)2")


def acid_edge(solid):
    return brentq(lambda pH: phi(solid, pH, 0.6)
                  - phi("Cu2+", pH, 0.6, free_activity), 0, 14)


def reduction_edge(solid):
    return brentq(lambda E: phi(solid, 7, E) - phi("Cu2O", 7, E), -1, 2)


edge_o, edge_h = acid_edge("CuO"), acid_edge("Cu(OH)2")
red_o, red_h = reduction_edge("CuO"), reduction_edge("Cu(OH)2")
assert np.isclose(edge_h - edge_o, delta / (2 * decade), atol=1e-10)
assert np.isclose(red_h - red_o, delta, atol=1e-10)


def saturated_activity(solute, solid, pH):
    """Minimize the ideal-solution free energy at buffered pH."""
    copper_count = species[solute][0][0]
    cost = copper_count * (phi(solute, pH, 0.4) - phi(solid, pH, 0.4))
    result = minimize_scalar(
        lambda u: np.exp(u) * (cost + kT * (u - 1)),
        bounds=(-120, 20), method="bounded",
        options={"xatol": 1e-10, "maxiter": 1000})
    assert result.success
    return np.exp(result.x)


monomers = ["Cu2+", "CuOH+", "Cu(OH)2(aq)", "Cu(OH)3-", "Cu(OH)4--"]
for solute in monomers + ["Cu2(OH)2++"]:
    m, charge = species[solute][0][0], species[solute][0][3]
    pair = {}
    for solid in ("CuO", "Cu(OH)2"):
        a6 = saturated_activity(solute, solid, 6)
        a9 = saturated_activity(solute, solid, 9)
        assert np.isclose(np.log10(a9 / a6) / 3, -charge, atol=1e-4)
        pair[solid] = a6
    assert np.isclose(pair["Cu(OH)2"] / pair["CuO"],
                      np.exp(m * delta / kT), rtol=1e-4)

ion_slopes = []
for solid in ("CuO", "Cu(OH)2"):
    low = saturated_activity("Cu2+", solid, 6)
    high = saturated_activity("Cu2+", solid, 9)
    ion_slopes.append(np.log10(high / low) / 3)
totals = {}
for pH in (6, 9, 13):
    totals[pH] = [sum(saturated_activity(s, solid, pH) for s in monomers)
                  for solid in ("CuO", "Cu(OH)2")]
    assert np.isclose(totals[pH][1] / totals[pH][0],
                      np.exp(delta / kT), rtol=1e-4)
sat_o = saturated_activity("Cu2+", "CuO", 7)
sat_h = saturated_activity("Cu2+", "Cu(OH)2", 7)

# Nucleation barriers are found by maximizing the particle free energy.
v_o, v_h = 0.020, 0.040
gamma_o, gamma_h = 2.0, 0.8
dmu_h = phi("Cu2+", 7, 0.4, free_activity) - phi("Cu(OH)2", 7, 0.4)
dmu_o = phi("Cu2+", 7, 0.4, free_activity) - phi("CuO", 7, 0.4)
assert dmu_h > 0 and np.isclose(dmu_h, kT * np.log(free_activity / sat_h),
                              atol=1e-6)


def barrier(gamma, volume, driving):
    def negative_work(radius):
        return (4 * np.pi * radius**3 * driving / (3 * volume)
                - 4 * np.pi * radius**2 * gamma)
    result = minimize_scalar(negative_work, bounds=(0, 50), method="bounded",
                             options={"xatol": 1e-10, "maxiter": 1000})
    assert result.success
    return -result.fun, result.x


def barrier_formula(gamma, volume, driving):
    return 16 * np.pi * gamma**3 * volume**2 / (3 * driving**2)


W_h, R_h = barrier(gamma_h, v_h, dmu_h)
W_o, R_o = barrier(gamma_o, v_o, dmu_o)
W_late, R_late = barrier(gamma_o, v_o, delta)
for found, args in ((W_h, (gamma_h, v_h, dmu_h)),
                    (W_o, (gamma_o, v_o, dmu_o)),
                    (W_late, (gamma_o, v_o, delta))):
    assert np.isclose(found, barrier_formula(*args), rtol=1e-7)
assert W_h < W_o < W_late
nucleus_h = 4 * np.pi * R_h**3 / (3 * v_h)
nucleus_o = 4 * np.pi * R_o**3 / (3 * v_o)

threshold = brentq(lambda d: barrier(gamma_h, v_h, d)[0]
                   - barrier(gamma_o, v_o, d + delta)[0], 0.01, 0.5)
r = (gamma_h / gamma_o)**1.5 * v_h / v_o
assert r < 1 and np.isclose(threshold, delta * r / (1 - r), rtol=1e-6)
assert barrier(gamma_h, v_h, threshold / 2)[0] > barrier(
    gamma_o, v_o, threshold / 2 + delta)[0]
for driving in (0.03, 0.1, 0.3, 0.6):
    assert barrier(gamma_o, v_h, driving)[0] > barrier(
        gamma_o, v_o, driving + delta)[0]
gamma_equal = brentq(lambda g: barrier(g, v_h, dmu_h)[0] - W_o, 0.2, 2)
ratio_limit = gamma_equal / gamma_o
assert np.isclose(ratio_limit, (dmu_h * v_o / (dmu_o * v_h))**(2 / 3),
                  rtol=1e-6)


def surface_energy(number, gamma, volume):
    radius = (3 * number * volume / (4 * np.pi))**(1 / 3)
    return gamma * 4 * np.pi * radius**2


def particle_gap(number):
    return (number * delta + surface_energy(number, gamma_h, v_h)
            - surface_energy(number, gamma_o, v_o))


N_cross = brentq(particle_gap, 1, 10000)
N_formula = ((36 * np.pi)**(1 / 3)
             * (gamma_o * v_o**(2 / 3) - gamma_h * v_h**(2 / 3)) / delta)**3
assert np.isclose(N_cross, N_formula, rtol=1e-9)
assert particle_gap(N_cross / 2) < 0 < particle_gap(2 * N_cross)
R_cross = (3 * N_cross * v_h / (4 * np.pi))**(1 / 3)

# Speciation of the supersaturated solution before precipitation.
amount = {}
for solute in monomers + ["Cu2(OH)2++"]:
    m = species[solute][0][0]
    cost = m * (phi(solute, 7, 0.4)
                - phi("Cu2+", 7, 0.4, free_activity))
    amount[solute] = np.exp(-cost / kT)
total_copper = sum(species[s][0][0] * a for s, a in amount.items())
dimer_share = 2 * amount["Cu2(OH)2++"] / total_copper
net_charge = sum(species[s][0][3] * a for s, a in amount.items())
ionic_strength = 0.5 * (sum(species[s][0][3]**2 * a
                           for s, a in amount.items()) + abs(net_charge))
root_I = np.sqrt(ionic_strength)
log_coefficient = -0.51 * 4 * (root_I / (1 + root_I) - 0.3 * ionic_strength)
activity_shift = decade * log_coefficient
assert dmu_h + activity_shift > threshold

# Rough allowances for a concentrated brine and a warm bath.
brine_water = 0.75
brine_gap = (phi("Cu(OH)2", 7, 0.4, water=brine_water)
             - phi("CuO", 7, 0.4, water=brine_water))
entropy_allowance = 2e-4
warm_temperature = 333.15
warm_shift = entropy_allowance * (warm_temperature - temperature)
assert brine_gap > delta and warm_shift < delta
prefactor_decades = (W_o - W_h) / decade

print(f"Temperature: {temperature:.2f} K; kT: {kT:.5f} eV")
print(f"Energy per decade of activity: {decade:.5f} eV")
print(f"Rough input, Cu2+ free energy: {g_ion:.2f} eV")
print(f"Rough input, Cu2+ to CuO: {g_oxide - g_ion:.2f} eV")
print(f"Rough input, Cu2O free energy: {species['Cu2O'][1]:.2f} eV per formula")
for name in monomers[1:] + ["Cu2(OH)2++"]:
    energy = species[name][1] - species[name][0][0] * g_ion
    print(f"Rough input, hydrolysis to {name}: {energy:.2f} eV")
print(f"Dehydration free energy: {-delta:.3f} eV")
print(f"Dehydration, converted: {-delta * e * N_A / 1000:.2f} kJ/mol")
print(f"Water activity needed for reversal: {water_reversal:.2f}")
print(f"log10 K, CuO dissolution: {(g_oxide - g_ion) / decade:.3f}")
print(f"log10 K, Cu(OH)2 dissolution: {(g_oxide + delta - g_ion) / decade:.3f}")
print(f"Cu2+ slopes, oxide and hydroxide: {ion_slopes[0]:.4f}, {ion_slopes[1]:.4f} per pH")
print(f"Solubility-line separation: {delta / decade:.3f} decades")
print(f"Cu2+ saturation at pH 7, oxide: {sat_o:.3e}; hydroxide: {sat_h:.3e}")
for pH, pair in totals.items():
    print(f"Monomer total at pH {pH}, oxide: {pair[0]:.3e}; hydroxide: {pair[1]:.3e} mol/L")
print(f"Full map hydroxide points: {np.sum(full_map == 'Cu(OH)2')}")
print(f"Full map oxide points: {oxide_field.sum()} of {full_map.size}")
print(f"Hydroxide points with oxide removed: {hydroxide_field.sum()}")
print(f"Acid edge at Cu2+ activity 0.001, oxide: pH {edge_o:.3f}; hydroxide: pH {edge_h:.3f}")
print(f"Cu2O edge at pH 7, oxide: {red_o:.3f} V; hydroxide: {red_h:.3f} V")
print(f"Example: pH 7, free Cu2+ activity {free_activity:.3f}")
print(f"Volume per Cu, oxide: {v_o:.3f}; hydroxide: {v_h:.3f} nm^3")
print(f"Chosen gamma, oxide: {gamma_o:.2f}; hydroxide: {gamma_h:.2f} eV/nm^2")
print(f"Driving force, oxide: {dmu_o:.4f}; hydroxide: {dmu_h:.4f} eV")
print(f"Barrier, oxide: {W_o:.3f}; hydroxide: {W_h:.3f} eV")
print(f"Barrier over kT, oxide: {W_o / kT:.1f}; hydroxide: {W_h / kT:.1f}")
print(f"Critical radius, oxide: {R_o:.3f}; hydroxide: {R_h:.3f} nm")
print(f"Copper atoms in nucleus, oxide: {nucleus_o:.1f}; hydroxide: {nucleus_h:.1f}")
print(f"Barrier-ratio parameter r: {r:.4f}")
print(f"Hydroxide driving-force threshold: {threshold:.4f} eV")
print(f"Largest gamma ratio for lower hydroxide barrier: {ratio_limit:.3f}")
print(f"Prefactor advantage needed by oxide: {prefactor_decades:.1f} decades")
print(f"Particle stability crossover: {N_cross:.1f} Cu atoms")
print(f"Hydroxide radius at crossover: {R_cross:.3f} nm")
print(f"Oxide barrier at hydroxide saturation: {W_late:.2f} eV, {W_late / kT:.0f} kT")
print(f"Oxide critical radius at hydroxide saturation: {R_late:.3f} nm")
print(f"Total copper before precipitation (ideal): {total_copper:.5f} mol/L")
print(f"Copper held in dimers: {100 * dimer_share:.1f} percent")
print(f"Estimated ionic strength: {ionic_strength:.4f} mol/L")
print(f"Common activity shift if 0.001 is concentration: {activity_shift:.4f} eV")
print(f"Solid gap at water activity {brine_water:.2f}: {brine_gap:.4f} eV")
print(f"Rough entropy allowance: {entropy_allowance:.4f} eV/K")
print(f"Allowance for warming to {warm_temperature:.2f} K: {warm_shift:.4f} eV")
print("done: every assertion held")
```

It prints:

```
Temperature: 298.15 K; kT: 0.02569 eV
Energy per decade of activity: 0.05916 eV
Rough input, Cu2+ free energy: 0.68 eV
Rough input, Cu2+ to CuO: 0.45 eV
Rough input, Cu2O free energy: 0.94 eV per formula
Rough input, hydrolysis to CuOH+: 0.47 eV
Rough input, hydrolysis to Cu(OH)2(aq): 0.96 eV
Rough input, hydrolysis to Cu(OH)3-: 1.60 eV
Rough input, hydrolysis to Cu(OH)4--: 2.40 eV
Rough input, hydrolysis to Cu2(OH)2++: 0.62 eV
Dehydration free energy: -0.060 eV
Dehydration, converted: -5.79 kJ/mol
Water activity needed for reversal: 10.33
log10 K, CuO dissolution: 7.607
log10 K, Cu(OH)2 dissolution: 8.621
Cu2+ slopes, oxide and hydroxide: -2.0000, -2.0000 per pH
Solubility-line separation: 1.014 decades
Cu2+ saturation at pH 7, oxide: 4.042e-07; hydroxide: 4.176e-06
Monomer total at pH 6, oxide: 4.088e-05; hydroxide: 4.224e-04 mol/L
Monomer total at pH 9, oxide: 2.930e-09; hydroxide: 3.028e-08 mol/L
Monomer total at pH 13, oxide: 4.755e-07; hydroxide: 4.913e-06 mol/L
Full map hydroxide points: 0
Full map oxide points: 44118 of 115881
Hydroxide points with oxide removed: 37470
Acid edge at Cu2+ activity 0.001, oxide: pH 5.303; hydroxide: pH 5.810
Cu2O edge at pH 7, oxide: 0.246 V; hydroxide: 0.306 V
Example: pH 7, free Cu2+ activity 0.001
Volume per Cu, oxide: 0.020; hydroxide: 0.040 nm^3
Chosen gamma, oxide: 2.00; hydroxide: 0.80 eV/nm^2
Driving force, oxide: 0.2008; hydroxide: 0.1408 eV
Barrier, oxide: 1.330; hydroxide: 0.693 eV
Barrier over kT, oxide: 51.8; hydroxide: 27.0
Critical radius, oxide: 0.398; hydroxide: 0.455 nm
Copper atoms in nucleus, oxide: 13.3; hydroxide: 9.8
Barrier-ratio parameter r: 0.5060
Hydroxide driving-force threshold: 0.0614 eV
Largest gamma ratio for lower hydroxide barrier: 0.497
Prefactor advantage needed by oxide: 10.8 decades
Particle stability crossover: 81.5 Cu atoms
Hydroxide radius at crossover: 0.920 nm
Oxide barrier at hydroxide saturation: 14.89 eV, 580 kT
Oxide critical radius at hydroxide saturation: 1.333 nm
Total copper before precipitation (ideal): 0.00774 mol/L
Copper held in dimers: 85.5 percent
Estimated ionic strength: 0.0130 mol/L
Common activity shift if 0.001 is concentration: -0.0119 eV
Solid gap at water activity 0.75: 0.0674 eV
Rough entropy allowance: 0.0002 eV/K
Allowance for warming to 333.15 K: 0.0070 eV
done: every assertion held
```
